# Compositional Stress from Axial Dopant Striations in a Thick Crystal: verification in Python

```python
"""
Compositional stress in a crystal with axial dopant striations.

Result under test: for a stress-free strain e*(z) = e1 cos(k z), equal in all
directions, the interior of a wide crystal has
    total in-plane strain 0,  total axial strain e* (1+nu)/(1-nu),
    in-plane stress -E e*/(1-nu),  axial stress 0,
and near a free lateral face this state relaxes over a depth of order 1/k.

Symbols: z growth axis, x depth below the lateral face, k = 2 pi/period,
E Young modulus, nu Poisson ratio, S = E e1/(1-nu) stress amplitude,
R crystal radius, H plate thickness. Tension is positive.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.constants import giga, mega, micro, milli, centi, hour, angstrom

# ---------------------------------------------------------------- input data
# Rough typical values for Sn-doped In2O3 near room temperature.
C11, C12, C44 = 235 * giga, 107 * giga, 63 * giga      # Pa
vegard = 0.02               # linear strain per unit Sn cation fraction
mean_fraction = 3e-3        # Sn per cation
modulation = 0.10           # relative amplitude of the striations
period = 20 * micro         # m
radius = 5 * milli          # m
thickness = 2 * milli       # m
lattice = 10.12 * angstrom  # m, cubic cell with 32 cations
alpha = 7e-6                # 1/K, thermal expansion
radial_dT = 10.0            # K, radial difference during growth
cooling = 1900.0            # K, from growth to room temperature
softening = 0.20            # fractional loss of stiffness when hot
anneal = 10 * hour          # s, time spent hot

stiff = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
compliance = np.linalg.inv(stiff)
E = 1 / compliance[0, 0]
nu = -compliance[0, 1] / compliance[0, 0]
M = E / (1 - nu)
G = E / (2 * (1 + nu))
k = 2 * np.pi / period
c1 = modulation * mean_fraction
e1 = vegard * c1
S = M * e1
axial_factor = (1 + nu) / (1 - nu)


# ------------------------------------- symbolic test of the near-surface field
def check_surface_field():
    x, y, z = sp.symbols("x y z", real=True)
    q, Y, p, a = sp.symbols("q Y p a", positive=True)
    s = Y * a / (1 - p)
    f, c = sp.exp(-q * x), sp.cos(q * z)
    sxx = -s * (1 - (1 + q * x) * f) * c
    syy = -s * (1 - 2 * p * f) * c
    szz = s * (1 - q * x) * f * c
    sxz = s * q * x * f * sp.sin(q * z)
    sig = sp.Matrix([[sxx, 0, sxz], [0, syy, 0], [sxz, 0, szz]])
    eps = ((1 + p) * sig - p * sig.trace() * sp.eye(3)) / Y + a * c * sp.eye(3)
    r = (x, y, z)
    for i in range(3):
        assert sp.simplify(sum(sp.diff(sig[i, j], r[j]) for j in range(3))) == 0
        assert sp.simplify(sig[i, 0].subs(x, 0)) == 0
    for i in range(3):
        for j in range(i, 3):
            total = 0
            for m in range(3):
                for n in range(3):
                    left = sp.LeviCivita(i, m, n)
                    if left == 0:
                        continue
                    for u in range(3):
                        for v in range(3):
                            right = sp.LeviCivita(j, u, v)
                            if right != 0:
                                total += left * right * sp.diff(
                                    eps[n, v], r[m], r[u])
            assert sp.simplify(total) == 0


check_surface_field()


# --------------------------- energy minimization for a cylinder of any radius
def cylinder(kR, radii, n=44):
    """Amplitudes of (s_rr, s_tt, s_zz)/S and e_zz/e1 at given r/R.

    Displacements u_r = U(r) cos kz and u_z = W(r) sin kz are expanded in
    polynomials; only the elastic energy and the free strain are supplied.
    """
    shear = 1 / (2 * (1 + nu))
    lam = nu / ((1 + nu) * (1 - 2 * nu))
    C = lam * np.ones((3, 3)) + 2 * shear * np.eye(3)

    def strain_rows(r):
        s = 2 * r**2 - 1
        P = leg.legvander(s, n - 1)
        D = leg.legvander(s, n - 2) @ leg.legder(np.eye(n))
        rc, O = r[:, None], np.zeros_like(P)
        rr = np.hstack([P + 4 * rc**2 * D, O])
        tt = np.hstack([P, O])
        zz = np.hstack([O, kR * P])
        rz = np.hstack([-kR * rc * P, 4 * rc * D])
        return np.stack([rr, tt, zz]), rz

    g, w = leg.leggauss(140)
    r, w = (g + 1) / 2, w / 2
    normal, gamma = strain_rows(r)
    weight = np.sqrt(w * r)
    root = np.linalg.cholesky(C).T
    A = np.einsum("ab,bpc->apc", root, normal) * weight[None, :, None]
    b = (root @ np.ones(3))[:, None] * weight[None, :]
    A = np.vstack([A.reshape(-1, 2 * n),
                   np.sqrt(shear) * gamma * weight[:, None]])
    b = np.concatenate([b.ravel(), np.zeros(len(r))])
    coef = np.linalg.lstsq(A, b, rcond=None)[0]
    strain = strain_rows(np.asarray(radii, float))[0] @ coef
    return C @ (strain - 1) * (1 - nu), strain[2]


def half_space(t):
    """Amplitudes of (s_xx, s_yy, s_zz)/S at scaled depth t = k x."""
    f = np.exp(-t)
    return np.array([-(1 - (1 + t) * f), -(1 - 2 * nu * f), (1 - t) * f])


core, core_ezz = cylinder(60.0, [0.0])
assert np.allclose(core[:, 0], [-1, -1, 0], atol=1e-6)
assert abs(core_ezz[0] - axial_factor) < 1e-6

depths = np.array([0.0, 0.5, 1.0, 2.0, 4.0])
near60 = cylinder(60.0, 1 - depths / 60)[0]
near120 = cylinder(120.0, 1 - depths / 120)[0]
plane = half_space(depths)
err60 = np.max(abs(near60 - plane))
err120 = np.max(abs(near120 - plane))
assert 1.8 < err60 / err120 < 2.2           # curvature error falls as 1/(kR)
assert np.max(abs(2 * near120 - near60 - plane)) < 3e-3

thin = [np.max(abs(cylinder(q, [0.0, 0.5, 1.0])[0])) for q in (0.05, 0.1)]
assert 3.9 < thin[1] / thin[0] < 4.1 and thin[1] < 0.01


# ------------------------------------------------ largest shear in the surface
def largest_shear():
    best, where = 0.0, None
    for t in np.linspace(0, 12, 121):
        for phase in np.linspace(0, np.pi, 61):
            a = half_space(t) * np.cos(phase)
            s = np.diag(a)
            s[0, 2] = s[2, 0] = t * np.exp(-t) * np.sin(phase)
            v = np.linalg.eigvalsh(s)
            if (v[-1] - v[0]) / 2 > best + 1e-12:
                best, where = (v[-1] - v[0]) / 2, t
    return best, where


shear_max, shear_depth = largest_shear()
assert abs(shear_max - (1 - nu)) < 1e-9 and shear_depth == 0


# --------------------------------- mean stretch and bowing of a plate with ends
def plate_strain(q, h, phi):
    """A/e1 and (B h/2)/e1 for free strain e1 cos(q z + phi), |z| < h/2."""
    A = 2 * np.cos(phi) * np.sin(q * h / 2) / (q * h)
    B = -12 * np.sin(phi) / h**3 * (2 * np.sin(q * h / 2) / q**2
                                    - h * np.cos(q * h / 2) / q)
    return A, B * h / 2


for q in (3.0, 11.3, 20.0):
    for phi in (0.0, 0.7, np.pi / 2, 2.5):
        zz = (np.arange(8000) + 0.5) / 8000 - 0.5
        slope, offset = np.polyfit(zz, np.cos(q * zz + phi), 1)
        A, Bh = plate_strain(q, 1.0, phi)
        assert abs(A - offset) < 1e-5 and abs(Bh - slope / 2) < 1e-5
        assert abs(offset) + abs(slope) / 2 <= (8 + 12 / q) / q
kH = k * thickness
end_bound = (8 + 12 / kH) / kH


# -------------------------- cubic crystal: layers differ by sym(a x n) only
def layered_cubic(axis):
    """Stress tensor and axial strain at a dopant peak, layer normal = axis."""
    n = np.array(axis, float) / np.linalg.norm(axis)
    d = np.eye(3)
    C = (C12 * np.einsum("ij,kl->ijkl", d, d)
         + C44 * (np.einsum("ik,jl->ijkl", d, d)
                  + np.einsum("il,jk->ijkl", d, d)))
    for i in range(3):
        C[i, i, i, i] += C11 - C12 - 2 * C44
    acoustic = np.einsum("ijkl,j,l->ik", C, n, n)
    load = np.einsum("ijkk,j->i", C, n) * e1
    a = np.linalg.solve(acoustic, load)
    strain = (np.outer(a, n) + np.outer(n, a)) / 2
    stress = np.einsum("ijkl,kl->ij", C, strain - e1 * d)
    return stress, a @ n


stress001, axial001 = layered_cubic([0, 0, 1])
assert np.allclose(stress001, np.diag([-S, -S, 0]), atol=1e-9 * S)
assert abs(axial001 / e1 - axial_factor) < 1e-9
peak = {name: np.max(abs(np.linalg.eigvalsh(layered_cubic(ax)[0])))
        for name, ax in (("[110]", [1, 1, 0]), ("[111]", [1, 1, 1]))}

# ------------------------------------------ decay of a striation by diffusion
points = 100
ring = np.eye(points)
lap = (np.roll(ring, 1, 0) + np.roll(ring, -1, 0) - 2 * ring) * points**2
wave = np.cos(2 * np.pi * np.arange(points) / points)
Dt = 0.02
numeric = (expm(Dt * lap) @ wave) @ wave / (wave @ wave)
assert abs(numeric - np.exp(-(2 * np.pi)**2 * Dt)) < 1e-3
D_ten_percent = -np.log(0.9) / (k**2 * anneal)

# --------------------------------------------------------------------- output
recover = brentq(lambda t: (1 + t) * np.exp(-t) - 0.05, 1, 20)
surface = half_space(0.0) * S / mega
burgers = np.sqrt(3) / 2 * lattice
density = 32 * mean_fraction / lattice**3 * centi**3
beta_shift = alpha * cooling

print("INPUT (rough, Sn-doped In2O3)")
print(f"C11, C12, C44 = {C11/giga:.0f}, {C12/giga:.0f}, {C44/giga:.0f} GPa")
print(f"Vegard coefficient = {vegard:.3f} per cation fraction")
print(f"mean Sn fraction = {mean_fraction:.1e}, density = {density:.2e} cm^-3")
print(f"striation amplitude c1 = {c1:.1e} (relative {modulation:.2f})")
print(f"period = {period/micro:.0f} um, radius = {radius/milli:.0f} mm, "
      f"thickness = {thickness/milli:.0f} mm")
print("BULK, at a dopant peak")
print(f"E = {E/giga:.1f} GPa, nu = {nu:.4f}, G = {G/giga:.1f} GPa")
print(f"M = E/(1-nu) = {M/giga:.1f} GPa")
print(f"k = {k*micro:.4f} um^-1, 1/k = {1/k/micro:.2f} um, kR = {k*radius:.0f}")
print(f"free strain e1 = {e1:.3e}")
print(f"axial factor (1+nu)/(1-nu) = {axial_factor:.3f}")
print(f"total axial strain = {axial_factor*e1:.3e}")
print(f"elastic strain: in-plane {-e1:.3e}, axial {(axial_factor-1)*e1:.3e}")
print(f"in-plane stress = {-S/mega:.3f} MPa, largest shear = {S/2/mega:.3f} MPa")
print("LATERAL SURFACE, at a dopant peak")
print(f"normal {abs(surface[0]):.3f}, hoop {surface[1]:.3f}, "
      f"axial {surface[2]:.3f} MPa")
print(f"largest shear = {shear_max*S/mega:.3f} MPa")
print(f"95% recovery of normal stress: kx = {recover:.2f}, "
      f"x = {recover/k/micro:.1f} um")
print("CYLINDER AXIS, numerical stress / S at a dopant peak")
for q in (0.1, 1.0, 3.0, 10.0, 30.0):
    a = cylinder(q, [0.0])[0][:, 0]
    print(f"kR = {q:4.1f}: hoop {a[1]:8.4f}, axial {a[2]:8.4f}")
print(f"surface-layer error of flat-face formula: kR=60 {err60:.4f}, "
      f"kR=120 {err120:.4f}")
print("NEGLECTED EFFECTS")
print(f"anisotropy ratio 2C44/(C11-C12) = {2*C44/(C11-C12):.3f}")
for name, value in peak.items():
    print(f"largest stress for {name} axis = {value/mega:.3f} MPa")
print(f"plate ends: in-plane strain/e1 at most {end_bound:.4f}")
print(f"curvature of side face: order 1/(kR) = {1/(k*radius):.1e}")
print(f"radial dT = {radial_dT:.0f} K, alpha = {alpha:.1e} /K: "
      f"stress scale {M*alpha*radial_dT/mega:.1f} MPa")
print(f"temperature step with the same misfit = {e1/alpha:.2f} K")
print(f"stress if {100*softening:.0f}% softer when hot = "
      f"{(1-softening)*S/mega:.3f} MPa")
print(f"Vegard shift over {cooling:.0f} K if d ln(alpha)/dc = 1: "
      f"{beta_shift:.4f} ({beta_shift/vegard:.2f} of input)")
print(f"D that removes 10% in {anneal/hour:.0f} h = "
      f"{D_ten_percent/centi**2:.1e} cm^2/s")
print(f"dislocation scale: b = {burgers/angstrom:.2f} angstrom, "
      f"G b/(period/2) = {G*burgers/(period/2)/mega:.1f} MPa")
print("every check passed")
```

It prints:

```
INPUT (rough, Sn-doped In2O3)
C11, C12, C44 = 235, 107, 63 GPa
Vegard coefficient = 0.020 per cation fraction
mean Sn fraction = 3.0e-03, density = 9.26e+19 cm^-3
striation amplitude c1 = 3.0e-04 (relative 0.10)
period = 20 um, radius = 5 mm, thickness = 2 mm
BULK, at a dopant peak
E = 168.0 GPa, nu = 0.3129, G = 64.0 GPa
M = E/(1-nu) = 244.6 GPa
k = 0.3142 um^-1, 1/k = 3.18 um, kR = 1571
free strain e1 = 6.000e-06
axial factor (1+nu)/(1-nu) = 1.911
total axial strain = 1.146e-05
elastic strain: in-plane -6.000e-06, axial 5.464e-06
in-plane stress = -1.467 MPa, largest shear = 0.734 MPa
LATERAL SURFACE, at a dopant peak
normal 0.000, hoop -0.549, axial 1.467 MPa
largest shear = 1.008 MPa
95% recovery of normal stress: kx = 4.74, x = 15.1 um
CYLINDER AXIS, numerical stress / S at a dopant peak
kR =  0.1: hoop  -0.0003, axial  -0.0019
kR =  1.0: hoop  -0.0411, axial  -0.1607
kR =  3.0: hoop  -0.5087, axial  -0.3867
kR = 10.0: hoop  -0.9979, axial  -0.0033
kR = 30.0: hoop  -1.0000, axial  -0.0000
surface-layer error of flat-face formula: kR=60 0.0321, kR=120 0.0160
NEGLECTED EFFECTS
anisotropy ratio 2C44/(C11-C12) = 0.984
largest stress for [110] axis = 1.462 MPa
largest stress for [111] axis = 1.453 MPa
plate ends: in-plane strain/e1 at most 0.0128
curvature of side face: order 1/(kR) = 6.4e-04
radial dT = 10 K, alpha = 7.0e-06 /K: stress scale 17.1 MPa
temperature step with the same misfit = 0.86 K
stress if 20% softer when hot = 1.174 MPa
Vegard shift over 1900 K if d ln(alpha)/dc = 1: 0.0133 (0.66 of input)
D that removes 10% in 10 h = 3.0e-13 cm^2/s
dislocation scale: b = 8.76 angstrom, G b/(period/2) = 5.6 MPa
every check passed
```
